Fick and Soret balance of vacancies around a hot filament, part 1

(Sections cited here and not found follow in the second part.)

## First half: the flux balance and its steady profile

Q: A current-carrying filament in an oxide is rich in oxygen vacancies, and it is hot. Diffusion runs from high to low concentration, and heat makes it faster. Surely the vacancies just leave?

A: They would if the concentration gradient were the one thing that biased their jumps. A temperature gradient biases them too. Let c be the number of vacancies per volume, T the absolute temperature and k the Boltzmann constant. I assume for now that the vacancies are dilute and neutral, that they have the same energy on every site, that none are created or destroyed, and that T is steady.

Q: Why should a temperature gradient push a neutral defect? Heat shakes it equally in both directions.

A: A jump and its reverse need not draw their activation energy from the same place. Take a row of sites with spacing h along x, and an activation energy E. Suppose that the temperature which matters for a jump is the one at a fraction f of the way from the starting site to the landing site. For the jump from site i to site i+1 this point lies at x_i + fh. For the reverse jump it lies at x_i + (1−f)h. Measured from the midpoint x_m of the pair, the two points are

x_m + (f−½)h and x_m − (f−½)h.

With β = 1/(kT) and an attempt rate ν, the forward and backward rates are

w₊ = ν exp{−Eβ[x_m + (f−½)h]}, w₋ = ν exp{−Eβ[x_m − (f−½)h]}.

Let w = ν exp[−Eβ(x_m)] and let a prime mean d/dx. To first order in h,

w₊ = w(1−η), w₋ = w(1+η), η = (f−½)hEβ′.

A site stands for hc vacancies per unit area, so the net flux from i to i+1 is

J = h(c_i w₊ − c_{i+1} w₋).

Insert c_i = c − hc′/2 and c_{i+1} = c + hc′/2, where c and c′ belong to the midpoint:

J = hw[(c − hc′/2)(1−η) − (c + hc′/2)(1+η)].

In the bracket the two terms c cancel, the terms in c′ add up to −hc′, the terms in ηc add up to −2ηc, and the products of η with c′ cancel. Hence

J = hw(−hc′ − 2ηc) = −h²w[c′ + (2f−1)Eβ′c].

Since β′ = −T′/(kT²), this is

J = −D[c′ + (1−2f)E cT′/(kT²)], D = h²w.

The first term is Fick's flux and the second is the Soret flux. The expansion requires that η be small. This holds if the change of T over one jump is much smaller than kT²/E.

Q: So the bias has the size of an energy, (1−2f)E. Is that just a feature of your row of sites?

A: The form of the law is more general than the row. Near equilibrium the vacancy flux J and the heat flux J_q respond linearly to the gradient of the chemical potential μ at fixed temperature and to the temperature gradient:

J = −L(∇μ)_T − M∇T/T,

J_q = −M(∇μ)_T − K∇T/T.

Here J_q is the heat flux left after the enthalpy carried by the vacancies themselves is subtracted. The same M stands in both lines by Onsager reciprocity. Define Q* = M/L. At uniform temperature the two lines give J_q = Q*J, so Q* is the heat that travels with each vacancy. This is why it is called the heat of transport.

For dilute vacancies μ contains kT ln c, so (∇μ)_T = kT∇c/c. Fick's law at uniform temperature then requires L = Dc/(kT), and the first line becomes

J = −D[∇c + (cQ*/(kT²))∇T].

Comparison with the row gives Q* = (1−2f)E in that model. I write the star to keep the symbol apart from your initial; the numerical output at the end prints it as Q.

Q: Which way does a positive Q* push?

A: Put ∇c = 0. What remains is J = −(DcQ*/(kT²))∇T. For Q* > 0 this points against ∇T, towards the cold side. For Q* < 0 it points towards the hot side.

In the row, f = 0 means that the energy is collected at the starting site. A vacancy on a hot site then leaves it readily and returns from its cold neighbour less readily, so vacancies drift to the cold side, and Q* = E. For f = ½ the jump and its reverse sample the same temperature, and there is no bias.

Q: Then vacancies should always go to the cold side. A hot site is easier to leave.

A: That would follow if the vacancy were the thing that is activated. When a vacancy moves from A to B, it is an oxygen atom that moves from B to A. If the atom must collect its energy where it starts, the energy is collected at B, which is the landing site of the vacancy. For the vacancy f = 1, so Q* = −E, and vacancies drift to the hot side. The same reversal holds for any f: a fraction f for the atom is a fraction 1−f for the vacancy, and the sign of (1−2f)E changes. The model thus allows either sign, and the sign for a given oxide has to come from measurement or from atomistic calculation.

Q: Now put the filament in. Fick drives vacancies out and, for negative Q*, Soret drives them in. Why should the two cancel at every radius, rather than leave a steady flow?

A: Take a long straight filament, so that everything depends on the distance r from its axis alone. In a steady state the number of vacancies inside a cylinder of radius r is constant. None are created inside, so the number crossing its surface per unit time and length must vanish:

2πrJ(r) = 0.

Continuity by itself gives the weaker statement rJ = G with a constant G. The absence of a source on the axis sets G = 0. It makes no difference whether the outer boundary is a closed wall or a reservoir.

If the filament itself emits vacancies, or if they are created at the wall and absorbed further out, G is not zero there, and what follows does not apply.

Q: Zero flux sounds as if nothing moved.

A: Jumps continue in both directions. In the row, J = 0 means c_i w₊ = c_{i+1} w₋: as many vacancies go forward as come back. The two parts of the flux, −Dc′ and −DcQ*T′/(kT²), are each nonzero wherever T has a gradient, and they are equal and opposite.

Q: Then solve it. What is the profile?

A: Set the bracket of the flux law to zero, now with the prime meaning d/dr, and divide by c:

c′/c = −Q*T′/(kT²).

The left side is (ln c)′. On the right, (1/T)′ = −T′/T², so

(ln c)′ = (Q*/k)(1/T)′.

Here the constancy of Q* matters, because it lets the right side be integrated as it stands. From a reference radius r₀ to r,

ln[c(r)/c(r₀)] = (Q*/k)[1/T(r) − 1/T(r₀)],

or

c(r) = C exp[Q*/(kT(r))],

with a constant C that depends on how many vacancies there are. For Q* < 0 the exponent is least negative where T is highest, so vacancies gather in the hot core, in agreement with the sign found above.

The row of sites gives a check that does not use this integration. Take 60 sites, a temperature falling linearly from 850 K to 300 K, and E = 0.3 eV. The stationary occupations were found from the jump rates for f = 0, 0.5, 0.6 and 1. The logarithm of the ratio between the two end sites agreed in each case with the formula for Q* = (1−2f)E to within 0.02.

Q: The diffusivity has disappeared. It changes by orders of magnitude between core and cold oxide. How can that not matter?

A: D multiplies both parts of the flux at the same place, so it drops out of their balance. It decides how fast the balance is reached, which will turn out to be a severe restriction.

There is a second way in which diffusivity seems to enter. In the row with constant ν, D is proportional to exp[−E/(kT)]. For f = 1 the profile is exp[−E/(kT)] as well, so c is proportional to D. For f = 0 it is proportional to 1/D. For f = ½ it is uniform although D varies just as strongly. The variation of D alone therefore does not fix the profile. One must also know where in the jump the energy is collected, and Q* carries that information.

Q: Your formula looks like a Boltzmann factor. Are you claiming that the vacancies are in equilibrium, with an energy −Q*?

A: No. I assumed equal site energies, and Q* is a property of the motion between sites. Heat flows through the oxide all the time, so the whole is a steady state out of equilibrium. The likeness also ends when the heating stops. With uniform T the factor exp[Q*/(kT)] is the same everywhere and favours no place, whereas a real energy difference between sites would still do so.

Q: Could I use a constant Soret coefficient instead? That gives a simpler exponential in T.

A: The Soret coefficient is S = Q*/(kT²). Held constant, it gives

c(r)/c(r₀) = exp{−S[T(r) − T(r₀)]}.

To compare, write the exact difference of reciprocals, with T₀ = T(r₀) and ΔT = T − T₀:

1/T − 1/T₀ = −ΔT/(T T₀).

The exponent with constant Q* is therefore −Q*ΔT/(kTT₀), while S taken at T₀ gives −Q*ΔT/(kT₀²). They differ by the factor T/T₀. The choice is immaterial when the difference between the exponents, |Q*|ΔT²/(kT₀²T), is much smaller than one. For |Q*| = 0.1 eV and a filament several hundred kelvin above surroundings at 300 K, it is not.

If Q* is itself a known function of temperature, the integration gives

ln[c(r)/c(r₀)] = −∫ Q*(T) dT/(kT²), from T(r₀) to T(r).

Q: You used a perfect cylinder. A real filament is bent, has a neck, and ends on cold electrodes.

A: The profile survives that. Define

φ = exp[Q*/(kT)], c = φu,

where T may be any steady function of position. Then

∇φ = −φQ*∇T/(kT²), ∇c = φ∇u + u∇φ = φ∇u − cQ*∇T/(kT²).

In the flux law the last term cancels the Soret term, and

J = −Dφ∇u.

A uniform u, that is c = Cφ, gives zero flux everywhere.

Q: It gives one steady state. There might be others, or the system might never approach this one.

A: Both doubts can be settled together. Consider the quantity

F = ½∫ φu² dV.

Because T is steady, φ does not depend on time, and φ∂u/∂t = ∂c/∂t. Therefore

dF/dt = ∫ u ∂c/∂t dV = −∫ u ∇·J dV,

where the last step is conservation of vacancies. Integrate by parts. At closed walls the flux has no component through the surface, so the surface term vanishes:

dF/dt = ∫ J·∇u dV = −∫ Dφ|∇u|² dV ≤ 0.

In a steady state dF/dt = 0. Since D and φ are positive, ∇u must then vanish everywhere, so in a connected region there is no other steady state with the same number of vacancies. Away from it F falls until u is uniform.

If part of the boundary is a reservoir that holds u at a single value u_b, use u − u_b in place of u. The surface term vanishes again, and the conclusion is the same. Two reservoirs that hold different values of u drive a steady flow between them, and the profile is then different.

Q: Where in this did you need the same Q* everywhere?

A: In the definition of φ. If Q* takes different values in core and oxide, the Soret drive is Q*∇T/(kT²), and its curl is ∇Q* × ∇T/(kT²). In the straight cylinder both gradients are radial, the curl vanishes, and the balance can still be integrated, piece by piece. Where the temperature varies along the wall of the filament, the curl does not vanish there. The drive cannot then be cancelled everywhere by the gradient of ln c, and vacancies circulate even in the steady state.

Q: And the assumption that none are created or destroyed?

A: It is essential. If pairs of vacancies and displaced oxygen form and recombine quickly, the formation energy and the temperature fix the product of the two concentrations at each place. Only the difference between the two numbers is then conserved, so the vacancy flux by itself need not vanish. The result describes redistribution of a fixed stock.

## Second half: a filament in silicon dioxide

Q: Before you put in numbers, which results are we keeping?

A: The vacancy concentration is c, the temperature T, the diffusivity D, the hopping barrier E and the heat of transport Q*. The flux is J = −D[∇c + (cQ*/(kT²))∇T], and Q* < 0 drives vacancies to the hot side. For constant Q*, a fixed stock of vacancies and no flow through the boundary, the steady profile is

c = Cφ, φ = exp[Q*/(kT)],

for any steady temperature field. In the hopping model Q* = (1−2f)E, where f is the fraction of the jump at which the activation energy is collected.

Q: That is a profile in terms of T. I want it in terms of r.

A: Then we need the heat flow. Let the filament be a core of radius a and thermal conductivity κ_f, heated uniformly with power P′ per length. Around it is oxide of conductivity κ, held at T₀ at a radius R. For r > a all the heat crosses each cylinder:

−2πrκ dT/dr = P′, so dT/dr = −g/r, g = P′/(2πκ).

Integration inwards from R gives

T = T₀ + g ln(R/r), r ≥ a.

Inside the core a cylinder of radius r produces the share r²/a² of the heat:

−2πrκ_f dT/dr = P′r²/a², so dT/dr = −P′r/(2πκ_f a²).

Integration from r to a, with T continuous at the wall, gives

T = T₀ + g ln(R/a) + P′(1 − r²/a²)/(4πκ_f), r ≤ a.

Q: So outside, the concentration is a power of r?

A: Locally it is. From (ln c)′ = −Q*T′/(kT²) and rT′ = −g,

d ln c/d ln r = Q*g/(kT²).

The exponent depends on T, so there is no single power law.

For a fixed stock of dilute, neutral vacancies with constant Q*, the steady profile is c = C exp[Q*/(kT)], and the heat flow now gives T as a function of r. It remains to fix C, put in numbers for a filament in silicon dioxide, and see how far time and the assumptions allow this profile.
